# Electron sharing between two donors and the classical impurity band

An electron bound to one of two neighbouring donors can tunnel to the other. The charged impurities around the pair give the two sites different energies, and this opposes the sharing. This tutorial derives the tunnelling energy $I$ of a P$_2^+$ pair in a single-valley model of silicon, combines it with the site-energy difference $D$, and finds when the electrons of a lightly doped, compensated crystal sit on single donors.

## 1. Premises and units

1. The conduction band has one isotropic valley with effective mass $m^*$. Each donor core is a point charge $+e$ in a medium of static dielectric constant $\kappa$.
2. The pair holds one electron. The donors A and B are a distance $r$ apart, with $r$ much larger than the orbital radius $a$.
3. The other charged impurities create a potential energy $U$ for the electron. It varies little over one orbital. Its part that is even under reflection in the midplane of the pair is taken as constant.
4. Only the two lowest states of the pair are kept.

In SI units the orbital radius and the energy unit are

$$a=\frac{4\pi\varepsilon_0\kappa\hbar^2}{m^*e^2},\qquad E_a=\frac{e^2}{4\pi\varepsilon_0\kappa a}.$$

Sections 2 to 4 measure lengths in $a$ and energies in $E_a$, and write $R=r/a$. Without $U$, the Hamiltonian is

$$H=-\tfrac12\nabla^2-\frac1{r_A}-\frac1{r_B},$$

where $r_A$ and $r_B$ are the distances from the electron to the donors. The repulsion between the cores is left out because it shifts all levels equally.

An isolated donor has the ground state $\varphi(r)=\pi^{-1/2}e^{-r}$ with energy $-\tfrac12$.

The lowest even and odd states of the pair, $\psi_g$ and $\psi_u$, have energies $E_g<E_u$. The **resonance integral** is defined as half their splitting:

$$I=\tfrac12(E_u-E_g)>0.$$

## 2. The LCAO estimate

LCAO (linear combination of atomic orbitals) uses the trial functions $\varphi_A\pm\varphi_B$, where $\varphi_A=\varphi(r_A)$ and $\varphi_B=\varphi(r_B)$. Three integrals are needed:

$$S=\int\varphi_A\varphi_B\,dV,\quad J=\int\frac{\varphi_A^2}{r_B}\,dV,\quad K=\int\frac{\varphi_A\varphi_B}{r_B}\,dV.$$

**Overlap.** Use the coordinates $\xi=(r_A+r_B)/R\ge1$ and $\eta=(r_A-r_B)/R$ with $-1\le\eta\le1$. After integration over the angle about the axis, the volume element is $(\pi R^3/4)(\xi^2-\eta^2)\,d\xi\,d\eta$. Since $\varphi_A\varphi_B=e^{-R\xi}/\pi$,

$$S=\frac{R^3}{4}\int_1^\infty\!d\xi\int_{-1}^1\!d\eta\,e^{-R\xi}(\xi^2-\eta^2)=\left(1+R+\frac{R^2}{3}\right)e^{-R}.$$

**Exchange-type term.** With $r_B=R(\xi-\eta)/2$, one factor of $\xi^2-\eta^2$ cancels:

$$K=\frac{R^2}{2}\int_1^\infty\!d\xi\int_{-1}^1\!d\eta\,e^{-R\xi}(\xi+\eta)=(1+R)e^{-R}.$$

**Coulomb term.** $J$ is the potential at distance $R$ from a spherical charge cloud. The charge inside $R$ acts as if it were at the centre, and each outer shell contributes its charge divided by its radius:

$$J=\frac1R\int_0^R4s^2e^{-2s}ds+\int_R^\infty4s\,e^{-2s}ds=\frac1R-\left(1+\frac1R\right)e^{-2R}.$$

**Energies.** Because $H\varphi_A=-\tfrac12\varphi_A-\varphi_A/r_B$, the matrix elements are $H_{AA}=-\tfrac12-J$ and $H_{AB}=-\tfrac12S-K$. The even and odd combinations therefore have energies

$$E_\pm=\frac{H_{AA}\pm H_{AB}}{1\pm S}=-\frac12-\frac{J\pm K}{1\pm S}.$$

Half their difference is

$$I_{\rm LCAO}=\frac{K-JS}{1-S^2}.$$

For large $R$, replace $J$ by $1/R$ and $1-S^2$ by 1. The corrections are smaller by exponential factors. Then

$$I_{\rm LCAO}\simeq e^{-R}\left[1+R-\frac1R-1-\frac R3\right]=e^{-R}\left[\frac{2R}{3}-\frac1R\right].$$

The leading term, in ordinary units, is

$$I_{\rm LCAO}\simeq\frac23\,\frac{e^2}{4\pi\varepsilon_0\kappa a}\,\frac ra\,e^{-r/a}.$$

The product $JS$ contributes $-R/3$ at leading order. Dropping the overlap would thus change the prefactor from $2/3$ to 1.

## 3. The asymptotic prefactor

The trial functions ignore how the field of B reshapes the tail of an electron centred on A. That tail sets the tunnelling rate, so the prefactor must be found from the pair states themselves.

### Splitting as an integral over the midplane

Put A at $z=-R/2$ and B at $z=+R/2$. Choose real, normalised $\psi_g$ and $\psi_u$, both positive on the A side, and define

$$\psi_A=\frac{\psi_g+\psi_u}{\sqrt2},\qquad \psi_B=\frac{\psi_g-\psi_u}{\sqrt2}.$$

These functions are orthonormal, mirror images of each other, and centred on A and B.

Multiply the Schrödinger equation for $\psi_u$ by $\psi_g$, and that for $\psi_g$ by $\psi_u$. Subtract and integrate over the half-space $z<0$. The potentials cancel, and Green's theorem gives

$$(E_u-E_g)\int_{z<0}\psi_g\psi_u\,dV=-\frac12\int_{z=0}\left(\psi_g\,\partial_z\psi_u-\psi_u\,\partial_z\psi_g\right)dA.$$

On the midplane $\psi_u=0$ and $\partial_z\psi_g=0$, so the second term vanishes. There also $\psi_g=\sqrt2\,\psi_A$ and $\partial_z\psi_u=\sqrt2\,\partial_z\psi_A$.

On the left, $\psi_g\psi_u=(\psi_A^2-\psi_B^2)/2$. Its half-space integral tends to $\tfrac12$ as $R$ grows, because $\psi_A$ then lies almost wholly on the A side. With $E_u-E_g=2I$,

$$I\simeq-\int_{z=0}\psi_A\,\partial_z\psi_A\,dA.$$

### The tail of the localised state

From the definitions, $H\psi_A=\bar E\psi_A-I\psi_B$ with $\bar E=(E_g+E_u)/2$. On the A side $|\psi_B|\le|\psi_A|$, so the last term is exponentially small relative to $\psi_A$.

The mean energy is $\bar E=-\tfrac12-1/R$ up to terms of order $R^{-4}$. The term $-1/R$ is the attraction to the distant core B. The next term is the second-order response to a field of order $R^{-2}$.

Write $\psi_A=\chi\varphi_A$, with $\chi\to1$ near A. Subtracting the isolated-donor equation and using $\nabla\varphi_A=-\varphi_A\hat{\mathbf r}_A$ leaves

$$\hat{\mathbf r}_A\cdot\nabla\chi=\left(\frac1{r_B}-\frac1R\right)\chi+\frac12\nabla^2\chi.$$

The factor $\chi$ varies over distances of order $R$. Its Laplacian is therefore of order $R^{-2}$, and over a path of length $R/2$ it changes $\ln\chi$ by order $1/R$. To leading order it can be dropped. On the axis, at distance $s$ from A, $r_B=R-s$, and up to the midplane

$$\ln\chi=\int_0^{R/2}\left(\frac1{R-s}-\frac1R\right)ds=\ln2-\frac12.$$

Hence $\chi^2=4/e$ at the centre of the midplane, where $e$ in this expression and in the prefactor $2/e$ below is the base of natural logarithms.

### The surface integral

Let $\rho$ be the distance from the axis in the midplane. The integrand is concentrated at $\rho$ of order $\sqrt R$, where $\chi$ differs from its axial value by a relative amount of order $1/R$. The derivative of $\chi$ itself also enters at relative order $1/R$. So $\chi^2$ can be taken out of the integral.

With $r_A=\sqrt{R^2/4+\rho^2}$, $\partial_z\varphi_A=-\varphi_A(R/2)/r_A$ and $\rho\,d\rho=r_A\,dr_A$,

$$I\simeq\frac4e\int_0^\infty\frac{e^{-2r_A}}{\pi}\,\frac{R/2}{r_A}\,2\pi\rho\,d\rho=\frac4e\,R\int_{R/2}^\infty e^{-2r_A}dr_A=\frac2e\,R\,e^{-R}.$$

In ordinary units,

$$\boxed{I\simeq\frac2e\,E_a\,\frac ra\,e^{-r/a}}\qquad(r\gg a),$$

with $2/e=$ 0.736. LCAO has the same exponential and the same power of $r$, but the smaller prefactor $2/3$.

### A numerical check

In the coordinates $\xi,\eta$, the equation for states symmetric about the axis is

$$-\left[\partial_\xi(\xi^2-1)\partial_\xi+\partial_\eta(1-\eta^2)\partial_\eta+2R\xi\right]\psi=\frac{R^2E}{2}(\xi^2-\eta^2)\psi.$$

It can be diagonalised in products of $s^me^{-s/2}$, with $s=11(\xi-1)$ and $m=0,\dots,4$, and Legendre polynomials in $\eta$ of degree 0 to 15. At $R=10$ the two lowest levels give $I/(Re^{-R})=$ 0.746. The full LCAO expression gives 0.657 at the same $R$. The diagonalised value lies closer to $2/e$ than to the LCAO value.

## 4. Two donors with different site energies

Now add $U$. By premise 3, its even part is a common shift. Its odd part $U_o$ has no diagonal elements in $\psi_g$ and $\psi_u$, by symmetry. In the localised basis this means

$$\langle\psi_A|U_o|\psi_A\rangle=-\langle\psi_B|U_o|\psi_B\rangle=\frac D2,\qquad\langle\psi_A|U_o|\psi_B\rangle=0.$$

Because $U$ varies little over an orbital, $D$ is the difference of $U$ between the two donor positions. With energies measured from the common mean, the two-state Hamiltonian is

$$H_2=\begin{pmatrix}D/2&-I\\-I&-D/2\end{pmatrix}.$$

Its characteristic equation is $E^2=D^2/4+I^2$, so the splitting is

$$\boxed{\Delta=\sqrt{D^2+4I^2}}.$$

Take $D>0$, which makes B the lower site. In the ground state, the probability of finding the electron on A is

$$w=\frac12\left(1-\frac{D}{\sqrt{D^2+4I^2}}\right)\le\frac{I^2}{D^2}.$$

The bound follows from $1/\sqrt{1+y}\ge1-y/2$ with $y=4I^2/D^2$. Two limits result:

- For $D=0$, $w=\tfrac12$ and the electron is shared equally.
- For $I\ll D$, the electron sits on the lower donor. Each level differs from its electrostatic site energy by at most $I^2/D$, because $\sqrt{1+y}\le1+y/2$.

The second limit is what *classical* means here: tunnelling affects neither the occupation nor the energy at leading order.

## 5. How large is the Coulomb scatter?

Let $N$ be the donor concentration and $C$ the compensation, the ratio of acceptor to donor concentration, with $0<C<1$. At low temperature, every acceptor is negative and an equal number of donors are positive. The concentration of charged centres is then $2CN$. As a further premise, these charges are placed independently and at random.

A single charge $\pm e$ at distances $r_A$ and $r_B$ from the donors changes $D$ by

$$\mp\frac{e^2}{4\pi\varepsilon_0\kappa}\left(\frac1{r_A}-\frac1{r_B}\right).$$

The average of $D$ is zero by symmetry. For independent random charges the variances add (Campbell's theorem):

$$\langle D^2\rangle=2CN\left(\frac{e^2}{4\pi\varepsilon_0\kappa}\right)^2\int\left(\frac1{r_A}-\frac1{r_B}\right)^2dV.$$

The coordinates of section 2, now with $r$ in place of $R$, turn the integral into

$$4\pi r\int_{-1}^1\!d\eta\int_1^\infty\!d\xi\,\frac{\eta^2}{\xi^2-\eta^2}=4\pi r\int_0^1\eta\,\ln\frac{1+\eta}{1-\eta}\,d\eta=4\pi r.$$

The inner integral used here is $\int_1^\infty d\xi/(\xi^2-\eta^2)=\frac1{2\eta}\ln\frac{1+\eta}{1-\eta}$, and the last integral over $\eta$ equals 1.

For a pair at the typical spacing $r=N^{-1/3}$ the result is

$$D_{\rm rms}=\sqrt{8\pi C}\,D_0,\qquad D_0=\frac{e^2N^{1/3}}{4\pi\varepsilon_0\kappa}.$$

At fixed compensation, the Coulomb scatter is therefore proportional to $N^{1/3}$, and $D_0$ is its natural scale.

## 6. The classical band criterion

Define $x=(Na^3)^{-1/3}$, the typical spacing in units of $a$. Then $D_0=E_a/x$, and at $r=N^{-1/3}$

$$\boxed{\frac I{D_0}\simeq\frac2e\,x^2e^{-x}},\qquad x=(Na^3)^{-1/3}.$$

The exponential outweighs the power, so the ratio tends to zero as $Na^3\to0$. Low doping reduces the scatter as $N^{1/3}$, but it reduces the tunnelling exponentially in $N^{-1/3}$.

**The criterion is a small ratio, not a crossing.** The function $x^2e^{-x}$ has its maximum at $x=2$, where the boxed expression equals 0.398. It never reaches 1. Setting $I=D_0$ therefore gives no critical concentration. The formula was derived for $x\gg1$, and its value near $x=2$ lies outside that premise.

**Spread of pairs.** Real spacings and site differences scatter about their typical values. Write $r=\lambda N^{-1/3}$ and $D=\delta D_0$. When $N$ changes at fixed $C$, all distances between impurities scale with $N^{-1/3}$, so the statistics of $\lambda$ and $\delta$ do not depend on $N$. For one pair,

$$\frac I{|D|}\simeq\frac2e\,\frac{\lambda x^2e^{-\lambda x}}{|\delta|}.$$

This vanishes as $x\to\infty$ for any fixed $\lambda>0$ and $\delta\ne0$. The charge positions are continuous random variables, so $\delta=0$ has zero probability. Hence the fraction of pairs whose ratio $I/|D|$ exceeds a chosen threshold tends to zero. Close or nearly resonant pairs can still share their electron, but they become rare as $Na^3\to0$.

The condition for a classical impurity band is therefore

$$Na^3\ll1\quad\text{at fixed compensation }0<C<1.$$

## 7. Illustration: a P$_2^+$ pair in silicon

Take a donor concentration of 3 × 10¹⁶ cm$^{-3}$ and a compensation of 0.5. The static dielectric constant of silicon is 11.7 (300 K, compiled value listed by the Ioffe Institute). The single-valley mass is an assumed parameter, $m^*=$ 0.3 $m_e$, where $m_e$ is the free-electron mass. The results below belong to this model.

**Step 1: orbital scales.** The orbital radius is $a=$ 2.06 nm and the energy unit is $E_a=$ 59.6 meV.

**Step 2: spacing.** The typical distance is $N^{-1/3}=$ 32.2 nm. This gives $x=$ 15.6 and $Na^3=$ 2.64 × 10⁻⁴.

**Step 3: energies.**

| Quantity | Value (meV) |
|---|---|
| $I$, prefactor $2/e$ | 1.16 × 10⁻⁴ |
| $I$, LCAO prefactor $2/3$ | 1.05 × 10⁻⁴ |
| $D_0$ | 3.82 |
| $D_{\rm rms}$ | 13.6 |

The first excited level of an isolated donor lies $3E_a/8=$ 22.4 meV above its ground state. This exceeds $D_{\rm rms}$, so at the rms site difference the two lowest states are still the two donor ground states, as premise 4 requires.

**Step 4: comparison.** The ratio is $I/D_0=$ 3.02 × 10⁻⁵, which is below one thousandth. For a pair with $D=D_{\rm rms}$, the probability of finding the electron on the higher donor is at most $I^2/D^2=$ 7.26 × 10⁻¹¹. In this model the electron of a typical P$_2^+$ pair occupies one donor, and the splitting $\Delta$ is set by the Coulomb difference $D$.